# Does a photoelectric threshold prove that light is quantised?

## Question

An InP photodiode should give a good current at 870 nm and almost none at 980 nm, and making the 980 nm beam moderately brighter should not close the gap. One argument is that light arrives in packets $\hbar\omega$, and a packet smaller than the band gap cannot lift an electron. A continuous wave, on this argument, would only need more intensity or more time.

Is that a proof that light is quantised? What does one get by treating the electrons quantum mechanically but leaving the light as a classical wave? And if the threshold does not settle the matter, what measurement would?

## Answer

The threshold is not a proof. A classical wave acting on quantised electrons already gives it, together with a rate proportional to intensity. The calculation below starts from the wave, so that one can see where $\hbar\omega$ comes from.

### One transition in a classical wave

Let the electron have charge $-e$ and free mass $m_0$. The light is a prescribed vector potential, uniform over the electron's wavefunction:

$$\mathbf A(t)=A_0\,\hat{\mathbf e}\cos\omega t .$$

Here $\omega$ is the frequency of a wave and nothing more. Expanding $(\mathbf p+e\mathbf A)^2/2m_0$ gives the coupling $e\mathbf A\cdot\mathbf p/m_0$. The $A^2$ term depends on time alone, so it multiplies all states by a common phase and causes no transitions. Writing the cosine as two exponentials,

$$V(t)=F e^{-i\omega t}+F^\dagger e^{i\omega t},\qquad F=\frac{eA_0}{2m_0}\,\hat{\mathbf e}\cdot\mathbf p .$$

Start in state $i$ and let $\omega_{fi}=(E_f-E_i)/\hbar>0$. To first order,

$$c_f(t)=\frac{F_{fi}}{i\hbar}\int_0^t\left[e^{i(\omega_{fi}-\omega)t'}+e^{i(\omega_{fi}+\omega)t'}\right]dt' .$$

The second term oscillates fast and stays bounded by $2|F_{fi}|/\hbar(\omega_{fi}+\omega)$, so it does not contribute to a steady rate. With $\Delta=\omega_{fi}-\omega$, the first integral is $e^{i\Delta t/2}\sin(\Delta t/2)/(\Delta/2)$, hence

$$P_f(t)=\frac{|F_{fi}|^2}{\hbar^2}\,\frac{\sin^2(\Delta t/2)}{(\Delta/2)^2}.$$

The electron's phase $e^{-iE_ft/\hbar}$ must keep step with the wave. That condition, $E_f-E_i=\hbar\omega$, contains $\hbar$ because electron energies are related to electron frequencies by $\hbar$. No energy packet of the field has been assumed.

### From one transition to a threshold

Let the final states form a continuum of density $\rho(E_f)$, empty below an edge. If $\rho$ and $F_{fi}$ vary little over an energy width of several $\hbar/t$, they can be taken out of the sum. Using $dE_f=\hbar\,d\Delta$ and $\int\sin^2(\Delta t/2)/(\Delta/2)^2\,d\Delta=2\pi t$,

$$\sum_fP_f=\frac{|F_{fi}|^2}{\hbar^2}\,\rho\,\hbar\,(2\pi t)
\;\Rightarrow\;
W=\frac{2\pi}{\hbar}|F_{fi}|^2\rho(E_i+\hbar\omega).$$

If $E_i+\hbar\omega$ lies below the edge, $\rho=0$ and there is no steady one-step rate. Above it, $W\propto|F|^2\propto A_0^2\propto I$.

Below the edge a little amplitude is present while the wave is on, but it does not survive a gentle switch-off. For an envelope $f(t)=\sin^2(\pi t/T)$, both $f$ and $f'$ vanish at the ends, so integrating by parts twice gives

$$\left|\int_0^T f e^{i\Delta t}dt\right|\le\frac{1}{\Delta^2}\int_0^T|f''|\,dt=\frac{4\pi}{T\Delta^2}.$$

At fixed detuning this tends to zero as the pulse is lengthened.

The same energy condition covers emission from a metal. At zero temperature the highest filled level lies a work function $\phi$ below the vacuum level, so the largest kinetic energy outside is $\hbar\omega-\phi$. Intensity changes the number of electrons, not this energy, as long as the first-order result holds.

### Absorption in a direct-gap semiconductor

A uniform wave conserves the Bloch wavevector $k$. For parabolic bands the pair energy is $E_g+\hbar^2k^2/2m_r$, with $1/m_r=1/m_e+1/m_h$. Let $\varepsilon=\hbar\omega-E_g$. There are $k^2dk/\pi^2$ pair states per volume, spin included. Since $k=\sqrt{2m_r\varepsilon}/\hbar$ and $dk/d\varepsilon=\sqrt{2m_r}/(2\hbar\sqrt\varepsilon)$,

$$\rho_r=\frac{k^2}{\pi^2}\frac{dk}{d\varepsilon}=\frac{1}{2\pi^2}\left(\frac{2m_r}{\hbar^2}\right)^{3/2}\sqrt{\varepsilon}.$$

Let $P$ be the momentum matrix element between the s-like conduction state and a p-like valence state, and $\theta$ the angle between $\mathbf k$ and the polarisation. A heavy hole has orbital part $(X+iY)/\sqrt2$ about $\mathbf k$, giving $|\hat{\mathbf e}\cdot\mathbf p|^2=\tfrac12P^2\sin^2\theta$. A light hole mixes $\sqrt{2/3}\,Z$ with $(X+iY)/\sqrt6$ of opposite spin, giving $P^2(\tfrac23\cos^2\theta+\tfrac16\sin^2\theta)$. The averages $\langle\cos^2\theta\rangle=\tfrac13$ and $\langle\sin^2\theta\rangle=\tfrac23$ make both equal to $P^2/3$. With the Kane energy $E_P=2P^2/m_0$, this is $M^2=m_0E_P/6$.

The energy gained by the electrons is the work done by the wave. Since the excited pairs cluster at resonance, it is $\hbar\omega$ per pair on average. Inside a weakly absorbing medium of refractive index $n$, $I=\tfrac12nc\epsilon_0\omega^2A_0^2$. Therefore

$$\alpha=\frac{\hbar\omega}{I}\,\frac{2\pi}{\hbar}\,\frac{e^2A_0^2M^2}{4m_0^2}\sum\rho_r
=\frac{\pi e^2M^2}{\epsilon_0nc\,m_0^2\,\omega}\sum\rho_r ,$$

where the sum runs over heavy and light holes. The amplitude $A_0$ has cancelled: $\alpha$ is independent of intensity, so the pair rate is proportional to it. This holds while each transition probability stays small. Each $k$ has only one final state, so an isolated pair of states driven for long enough would cycle back and forth instead of absorbing steadily. In a diode under weak continuous light, scattering interrupts this cycling and the field removes the carriers, which keeps the absorption steady.

### Numbers for the photodiode

Take rough room-temperature values for InP: $E_g=1.34$ eV, $E_P=20$ eV, $n=3.4$, and electron, heavy-hole and light-hole masses of 0.08, 0.60 and 0.10 $m_0$. The threshold wavelength is 925 nm. At 870 nm, $\hbar\omega=1.4251$ eV, an excess of 85.1 meV; at 980 nm, $\hbar\omega=1.2651$ eV, which is below the gap. The formula gives

$$\alpha(870\ \mathrm{nm})=5629+2812=8441\ \mathrm{cm^{-1}}$$

from heavy and light holes respectively. The material values are rough, so the later digits serve only for comparison with the simulation.

This was tested by integrating the two-level Schrödinger equation at each $k$ in a classical pulse, without dropping the fast term. The pulse had the envelope $f$ above, $T=400$ fs and peak intensity $10^5$ W/cm². The energy gained, divided by the incident energy per area, gave 8435 cm⁻¹. Since $(\alpha\hbar\omega)^2$ is linear in $\hbar\omega$ in this model, runs at 1.40, 1.4251 and 1.45 eV also locate the edge: the intercept was 1.340 eV. The pair yield at 980 nm, per incident energy, was $1.8\times10^{-7}$ of that at 870 nm. A fourfold intensity at 870 nm gave 3.997 times as many pairs.

The electron receives the share $\hbar^2k^2/2m_e=(m_r/m_e)\varepsilon$ of the excess. For heavy-hole transitions this is $(0.0706/0.08)\times85.1=75.1$ meV. The simulation gave 75.3 meV at both intensities.

Now send 1 µW into a 2 µm absorber, ignoring reflection and collecting every pair. Then $\alpha d=8441\times2\times10^{-4}=1.69$, and the absorbed fraction is $1-e^{-1.69}=0.815$. Dividing absorbed power by energy per pair gives the responsivity

$$\frac{e}{\hbar\omega}(1-e^{-\alpha d})=\frac{0.815}{1.4251\ \mathrm V}=0.572\ \mathrm{A/W},$$

or 0.572 µA. The factor $e/\hbar\omega$ is therefore no proof of quantised light either.

### What about the absence of a delay?

Spread over a spot 50 µm wide, 1 µW is 0.0509 W/cm². The power crossing one unit-cell area, $(0.59\ \mathrm{nm})^2$, would need 1.29 ms to deliver 1.4251 eV. If every cell had to fill from empty, no event would occur for that long after switch-on. The mean interval between events in the whole diode, $e/(0.572\ \mathrm{µA})=0.28$ ps, does not test this, because it counts all the cells of the absorber together, more than $10^{13}$ of them. What matters is how soon the first events come.

Perturbation theory has no such filling time. Each electron has a small transition probability that grows from the start, and there are many electrons. The steady rate is set up once $t$ exceeds roughly $\hbar/\varepsilon$. With a 100 fs pulse at the same peak intensity, the simulated absorption was already 0.992 of the long-time formula.

There is a subtlety here. A prescribed wave is not changed by the electrons. Energy can then be balanced only on average, by letting the wave weaken smoothly according to the mean absorption, while a detected electron has gained about $\hbar\omega$. If one also demands a local balance in every event, early events do count against this description. That is an additional premise about energy, and it does not follow from the threshold.

### Where the simple law fails

**Short pulses.** The power spectrum of a pulse with envelope $f$ has a full width at half maximum of about $9\hbar/T$, which is 119 meV for 50 fs. At 980 nm, $\hbar\omega$ lies only 75 meV below the gap. With 50 fs pulses the 980/870 nm yield ratio rose to 0.033.

**Strong pulses.** First order requires little depletion of the initial state. Even weak light would violate this eventually if nothing interrupted the motion: for the 1 µW beam above, $eA_0M/m_0\hbar$ is $1.8\times10^8$ s⁻¹, and without scattering the absorption rate would fall after 10 ns to about a third with this angle-averaged coupling, or about a quarter with the angle-dependent one. A strong pulse reaches this limit much sooner. At $10^8$ W/cm² and 400 fs, with the angle-averaged coupling, the yield per incident energy at 870 nm fell to 0.790 of its weak-field value; keeping the angular dependence of the coupling lowers this to about 0.755.

**Two-step transitions.** The wave also modulates the pair energy within the bands. The electron and hole velocities differ by $\hbar k/m_r$, so the half-amplitude of this modulation is $D=eA_0\hbar k\cos\theta/2m_r=D_c-D_v$. Suppose $E_c-E_v=2\hbar\omega$. The route "interband, then intraband" has energy denominator $E_v+\hbar\omega-E_c=-\hbar\omega$; the reverse order has $+\hbar\omega$. Their sum is

$$-\frac{FD_c}{\hbar\omega}+\frac{D_vF}{\hbar\omega}=-\frac{FD}{\hbar\omega}.$$

The rate contains $|FD|^2\propto I^2$ and starts at $2\hbar\omega=E_g$. For a single $k$ with $\omega=1.9$, $F/\hbar=0.005$ and $D/\hbar=0.025$ fs⁻¹ in a 400 fs pulse, direct integration gave 1.0007 times the predicted probability $(FD\int f^2dt/\hbar^2\omega)^2$. Doubling the intensity multiplied it by 3.999. A classical wave thus also gives "two-photon" absorption. Applied to InP at 980 nm, the model gives a coefficient of about 15 cm/GW. This is an order of magnitude at best, because parabolic bands are being used far from the edge. At 0.0509 W/cm² the resulting absorption is about $8\times10^{-10}$ cm⁻¹.

**A static field.** A bias field $\mathcal E$ lets the relative electron-hole motion tunnel into the gap. Along the field the wavefunctions are Airy functions, with energy scale $\hbar\Theta=(e^2\mathcal E^2\hbar^2/2m_r)^{1/3}$. Transverse motion has a constant density of states, so summing over it replaces $\sqrt\varepsilon$ by

$$\pi\sqrt{\hbar\Theta}\int_\eta^\infty\mathrm{Ai}^2(y)\,dy,\qquad \eta=\frac{E_g-\hbar\omega}{\hbar\Theta}.$$

The prefactor is fixed by recovering $\sqrt\varepsilon$ far above the edge. At 50 kV/cm, $\hbar\Theta$ is 23.8 meV for heavy and 27.8 meV for light holes, and the absorption at 980 nm becomes 0.27 cm⁻¹. For 1 µW that is 0.043 nA. These values use the angle-averaged matrix element. Tunnelling favours wavevectors along the field, and transverse motion mixes heavy and light holes. With spherical heavy- and light-hole bands alone, these change the absorption to about 0.24 cm⁻¹ for light polarised across the field and 0.57 cm⁻¹ for light polarised along it. Letting the split-off band, 0.11 eV lower, mix in as well shifts these to about 0.19 and 0.69 cm⁻¹. The angle-averaged values also leave out the attraction between electron and hole, which strengthens the tunnelling tail by about an order of magnitude: to about 2 cm⁻¹ with the static dielectric constant of 12.5, and to nearly 5 cm⁻¹ with the high-frequency value of 9.6.

### How close is this to a real InP diode?

The largest omission in the absorption strength is electron-hole attraction. It multiplies each branch by the Coulomb contact factor

$$S=\frac{2\pi x}{1-e^{-2\pi x}},\qquad x=\sqrt{E_b/\varepsilon},$$

where $E_b$ is the exciton binding energy, 6.1 meV for heavy holes with a rough dielectric constant of 12.5. Numerical integration of the radial equation $u''+(1+2x/r)u=0$ for the heavy-hole $x$ agreed with $S$ within 1%. The absorption at 870 nm rises to about 17,000 cm⁻¹ and the responsivity to about 0.7 A/W. The static dielectric constant probably overstates the screening here, since the excess energy lies above the optical phonon energy; the high-frequency value of 9.6 would give about 20,000 cm⁻¹. The bare value of 8441 cm⁻¹ is thus low by about a factor of two in zero field. Even an unbiased diode has a built-in field, about 6 kV/cm for 1.2 V across 2 µm, and the field broadening is then already comparable with the binding energy. At 50 kV/cm it is about four times the binding energy, yet the enhancement at 870 nm remains close to a factor of two.

Nonparabolicity matters less: in the conduction band it raises the joint density of states of the heavy-hole branch by about 10%. The wavevector of the light is 0.062 of the electron's, which supports the vertical-transition approximation. An uncoated surface would reflect $[(n-1)/(n+1)]^2\approx0.30$ of the light and reduce the bare-model responsivity to about 0.40 A/W.

The edge itself is not perfectly sharp. Phonons and disorder leave an exponential tail. With a rough tail energy of 10 meV, absorption at 980 nm is $5.6\times10^{-4}$ of its scale at the edge. If that scale is near 8441 cm⁻¹, a few cm⁻¹ remain, comparable with the static-field tail once electron-hole attraction is included, and the current from 1 µW is somewhat below 1 nA. This estimate is very sensitive to the tail energy: 7 meV instead of 10 meV would leave only about 0.2 cm⁻¹. The gap also drifts: at a rough 0.35 meV/K, warming by 10 K moves the threshold 2.4 nm to longer wavelength. These effects change the electronic spectrum or its coupling; none requires quantised light.

### A measurement that can decide

Compare coincidences in two detectors instead of counts in one. Let each be a two-level system, resonant with one field mode and coupled to it with strength $g$. Take a time of many optical periods, so that the non-resonant terms average out, but short enough that excitation remains unlikely. The leading amplitude for one excitation is then $-igt\,a$, where $a$ removes a photon. Exciting both takes $(-igt)^2a^2$. Taking squared norms,

$$p_1=p_2=g^2t^2\langle n\rangle,\qquad p_{12}=g^4t^4\langle n(n-1)\rangle .$$

Single counts see the mean photon number $\langle n\rangle$ and nothing else about the state, to this order. The joint ratio does see more:

$$\frac{p_{12}}{p_1p_2}=\frac{\langle n(n-1)\rangle}{\langle n\rangle^2}.$$

In a classical wave of intensity $I$, two independent detectors respond with probabilities proportional to $I$. If $I$ fluctuates from run to run, the ratio is $\langle I^2\rangle/\langle I\rangle^2\ge1$, because a variance cannot be negative. One photon gives zero.

A full diagonalisation with $g=10^{-4}\omega$ and $t=200/\omega$ gave:

| Light | Mean photons | Single count | Joint ratio |
|---|---|---|---|
| one photon | 1 | $3.999\times10^{-4}$ | 0.00018 |
| coherent | 1 | $3.982\times10^{-4}$ | 1 |
| thermal | 1 | $3.998\times10^{-4}$ | 2 |
| five photons | 5 | $1.998\times10^{-3}$ | 0.8 |

A classical wave of matching amplitude gave a single count of $3.983\times10^{-4}$. Three very different kinds of light with the same mean thus look alike, within about one percent, to one detector. The small one-photon coincidence comes from the fast, non-resonant terms: without them the number of excitations is conserved, and one photon cannot excite both detectors.

A joint ratio below 1 therefore rules out every classical wave in this detection model, in which both detectors receive the same intensity in a fixed proportion. An experiment must check that this proportion is steady and that a count in one detector does not suppress the other. A classical beam switched at random between the detectors would also give a ratio below 1. The threshold at 925 nm shows that the electrons in the diode have a gap. The numerical output follows below.

## Computed results

```
Gap 1.34 eV; Kane energy 20 eV; index 3.4
Masses e, hh, lh: 0.08, 0.60, 0.10 m0
Reduced masses hh, lh: 0.0706, 0.0444 m0
Angular averages hh, lh: 0.3333, 0.3333 P^2
Threshold wavelength: 925 nm
hbar*omega at 870 nm: 1.4251 eV
hbar*omega at 980 nm: 1.2651 eV
Excess energy at 870 nm: 85.1 meV
Test pulse: 400 fs, peak 1.0e+05 W/cm2
Absorption 870 nm, simulated: 8435 cm^-1
Absorption 870 nm, formula: 8441 cm^-1
  hh part: 5629 cm^-1
  lh part: 2812 cm^-1
Threshold from simulated spectrum: 1.3402 eV
Yield 980/870 nm, 400 fs pulse: 1.8e-07
Yield 980/870 nm, 50 fs pulse: 0.033
Pairs at fourfold / single intensity: 3.997
Electron energy, simulated: 75.3 meV
Electron energy, formula: 75.1 meV
Electron energy, 4x intensity: 75.3 meV
Field energy spent per pair: 1.4253 eV
100 fs pulse, absorption / formula: 0.992
Yield at 1e8 W/cm2 / weak yield: 0.790
Two-quantum probability / formula: 1.0007
Two-quantum gain at doubled intensity: 3.999
Single count, classical field: 3.983e-04
one photon: single 3.999e-04, joint ratio 0.000178
five photons: single 1.998e-03, joint ratio 0.8
coherent: single 3.982e-04, joint ratio 1
thermal: single 3.998e-04, joint ratio 2
Power 1 uW; spot 50 um; absorber 2 um
Intensity: 0.0509 W/cm2
Absorbed fraction: 0.815
Photocurrent: 0.572 uA
Responsivity: 0.572 A/W
Naive collection time, one cell area: 1.29 ms
Mean interval between events: 0.28 ps
Exciton binding, hh: 6.1 meV
Absorption with e-h attraction: 16763 cm^-1
Responsivity with attraction: 0.677 A/W
Nonparabolic density factor, hh: 1.105
Split-off onset above 870 nm: 25 meV
Bias field: 50 kV/cm
Field broadening hh, lh: 23.8, 27.8 meV
Field-induced absorption, 980 nm: 0.27 cm^-1
Field-tail current, 980 nm: 0.043 nA
Urbach factor, 980 nm (10 meV): 5.6e-04
Thermal energy at 300 K: 25.9 meV
Threshold shift for +10 K: 2.4 nm
Two-quantum coefficient, 980 nm: 15 cm/GW
Two-quantum absorption, 980 nm: 7.7e-10 cm^-1
log10 tunnelling factor: -162
Carrier density in transit: 1.8e+10 cm^-3
Light / electron wavevector: 0.062
```
